Effective temperature of a driven alloy: which entropy gets rescaled?

1. The model film

Consider a solid film of two metals A and B, a model of the copper–silver kind, mixed by bombardment with ions of its own elements. The implanted ions are left out of the balance. The atomic fraction of B is c, it varies along x, and the number n of atoms per volume is constant. No atoms cross the ends of the film.

The free energy per atom of a uniform film at temperature T is

f(c) = W c(1−c) − Tσ c(1−c) + kT [c ln c + (1−c) ln(1−c)].

The first term is the mixing enthalpy. The second comes from the excess entropy σ c(1−c), which collects vibrational and other non-configurational parts. The third comes from the configurational entropy. W and σ are positive constants.

Two fluxes of B act together:

thermal: J_th = −n M ∂μ/∂x, with M = c(1−c) D_th/(kT)
ballistic: J_b = −n D_b ∂c/∂x

Here μ = f′(c) − 2κ ∂²c/∂x², where the constant κ > 0 is the gradient-energy coefficient. D_th and D_b do not depend on c, and D_th = D₀ exp(−Q/kT).

Assumed parameters of the model: W = 0.25 eV, σ = 1 k, D₀ = 10⁻⁵ m²/s, Q = 1.8 eV and D_b = 6 × 10⁻²¹ m²/s. The film is held at T = 600 K, where D_th = 7.60 × 10⁻²¹ m²/s and D_b/D_th = 0.790.

Question: does a film with c = 1/2 stay mixed?

2. An attempt that is WRONG

"Bombardment raises the temperature in the free energy to T_eff = T(1 + D_b/D_th). So I replace T by T_eff throughout:

f_wrong = W c(1−c) − T_eff σ c(1−c) + kT_eff [c ln c + (1−c) ln(1−c)].

The curvature at c = 1/2 is 4kT_eff − 2(W − σT_eff). It is positive when

T_eff > T₀, with T₀ = W/(2k + σ).

Here T₀ = 967 K and T_eff = 1070 K. The film stays mixed."

Stop and predict: how could you test this verdict without using any effective temperature?

3. The symptom

Return to the two fluxes. For a weak, long composition wave about c = 1/2, the gradient-energy term drops out and the total flux is −n D_net ∂c/∂x. Since f″(1/2) = 4kT − 2(W − σT) and M = D_th/(4kT),

D_net = D_th [1 − (W − σT)/(2kT)] + D_b.

Predict its sign before reading on.

The result is D_net = −9.71 × 10⁻²² m²/s, which is negative. B flows up its own gradient, so the wave grows. The film declared mixed is unstable under the very fluxes that define the problem.

4. The faulty line

The fault is "I replace T by T_eff throughout". To see what it does, multiply the curvature of f_wrong by M and subtract the thermal part M f″. What remains is the ballistic diffusion coefficient that the attempt has used:

D_b [1 + 2(σ/k) c(1−c)].

The premise was plain D_b. The additional term makes ballistic jumps respond to the excess entropy, although J_b contains no σ. At c = 1/2 the attempt multiplies ballistic mixing by 1 + σ/(2k) = 1.50.

5. The mended derivation

Look for a potential whose gradient, multiplied by −nM, gives J_b. Which function of c has the derivative 1/[c(1−c)]?

It is ln[c/(1−c)], so

J_b = −n M ∂/∂x { kT (D_b/D_th) ln[c/(1−c)] }.

This logarithm is the derivative of c ln c + (1−c) ln(1−c). The ballistic flux therefore adds to the configurational term and to no other:

f_eff = (W − σT) c(1−c) + kT_eff [c ln c + (1−c) ln(1−c)],
T_eff = T(1 + D_b/D_th).

The enthalpy is unchanged, and the excess entropy keeps the factor T.

In the steady state the total flux vanishes, so f_eff′(c) − 2κ ∂²c/∂x² has one value λ throughout the film. Multiplying by ∂c/∂x and integrating across an interface between two wide uniform regions shows that f_eff − λc is equal on both sides. With f_eff′ = λ in each region, this is the common-tangent construction on f_eff.

Now predict the condition for the gap to close.

The curvature of f_eff is kT_eff/[c(1−c)] − 2(W − σT). For a given T it is smallest at c = 1/2. The gap is therefore closed when

T_eff > (W − σT)/(2k).

At 600 K the right side is 1150 K, above the T_eff of 1070 K. The gap is open. Because f_eff is symmetric about c = 1/2, the common tangent is horizontal, and the coexisting compositions solve

kT_eff ln[c/(1−c)] + (W − σT)(1−2c) = 0.

The roots away from 1/2 are c = 0.282 and c = 0.718. A film with average composition 1/2 splits into equal amounts of these two phases.

6. The size of the error

Solve each closing condition for the ballistic coefficient it demands at T < T₀:

wrong: D_b = D_th (T₀/T − 1)
right: D_b = [1 + σ/(2k)] D_th (T₀/T − 1)

At 600 K these are 4.65 × 10⁻²¹ m²/s and 6.97 × 10⁻²¹ m²/s. The assumed D_b lies between them, which is why the verdicts differ. The ratio is 1.50 at every temperature below T₀. With σ = 0 the two conditions coincide.

7. Forced mixing and the re-entrant gap

Predict what happens on cooling at fixed D_b.

Above T₀ the film is mixed even without bombardment. Below T₀, follow the right-hand demand for D_b. Setting the derivative of its logarithm with respect to 1/T to zero gives a single maximum, at

1/T* = 1/T₀ + k/Q.

The demand falls to zero at T₀ on one side and toward zero on cooling on the other. Its peak is

D_max = [1 + σ/(2k)] (kT₀/Q) D_th(T₀)/e,

where e is the base of natural logarithms. If D_b exceeds D_max, no gap opens at any temperature. If D_b is smaller, cooling takes the film from mixed to a gap and back to mixed.

For this model T* = 924 K and D_max = 1.06 × 10⁻¹⁶ m²/s, so the assumed D_b gives the second case. The lower edge of the gap, below which mixing is forced, lies at 597.2 K. The wrong attempt puts it at 604.8 K. The slip shifts this edge by 7.6 K, and the film at 600 K sits inside that interval.

Final check for your own work: write the ballistic flux as M times a gradient, and rescale the terms that this gradient contains. Here that is the configurational entropy alone.